**Centre density of a plasma slab with two-step ionization**

The program tests n₀ = (3/2)I² D_a/(βa²) = 2.95 D_a/(βa²), where n₀ is the centre electron density, D_a the ambipolar diffusion coefficient, β the two-step ionization coefficient, a the half-width, and I the integral of 1/√(1 − u³) from 0 to 1. A finite-difference solution of the nonlinear boundary problem gives 2.949159, against 2.949172 from the closed form. Assertions also cover the first integral, profile, wall slope, mean density and particle conservation. The program asserts that the steady state is unstable at fixed β and stable in the example at fixed total excitation power, in both cases for disturbances that vary only across the slab. For a model metal-vapour lamp the output gives n₀ = 7.47×10¹¹ cm⁻³. Direct ionization, electron-collision losses of excited atoms and a finite wall density together lower this by about 5%. A uniform excited density with unchanged total production and the same loss rate, treated separately, raises it by 31%.

## Verification by program

```python
"""
Result under test: a slab -a < x < a with D n'' + beta n^2 = 0 and n(+-a) = 0
has centre density n0 = C D/(beta a^2), C = 1.5 I^2 = 2.95,
where I is the integral of 1/sqrt(1-u^3) from u = 0 to 1.
n: electron density, D: ambipolar diffusion coefficient,
beta: two-step ionization coefficient, a: half-width.
Scaled variables: position x/a, density v = beta a^2 n/D, time D t/a^2.
The example uses cm, s, eV, K and Torr; its atom is a model with round values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import beta as beta_function


def laplacian(points):
    h = 2.0 / (points + 1)
    matrix = (np.diag(-2.0 * np.ones(points))
              + np.diag(np.ones(points - 1), 1)
              + np.diag(np.ones(points - 1), -1)) / h**2
    return np.linspace(-1 + h, 1 - h, points), h, matrix


def solve_slab(points):
    """Newton solution of v'' + v^2 = 0 with zero wall density."""
    x, h, lap = laplacian(points)
    v = 3.0 * np.cos(np.pi * x / 2)
    for _ in range(30):
        step = np.linalg.solve(lap + np.diag(2 * v), -(lap @ v + v**2))
        v = v + step
        if np.max(np.abs(step)) < 1e-10:
            break
    assert np.max(np.abs(step)) < 1e-8 and np.min(v) > 0
    return x, h, lap, v


# Closed-form coefficient against the nonlinear boundary problem
I = beta_function(1 / 3, 1 / 2) / 3
C = 1.5 * I**2
# u = 1-s^2 removes the endpoint singularity of the defining integral
I_quad = quad(lambda s: 2 / np.sqrt(3 - 3 * s**2 + s**4), 0, 1)[0]
assert abs(I_quad - I) < 1e-10
x, h, lap, v = solve_slab(401)
C_numeric = v[len(v) // 2]
assert abs(C_numeric / C - 1) < 1e-4
assert round(C_numeric, 2) == 2.95

# First integral, profile, wall slope, mean and particle conservation
slope = (v[2:] - v[:-2]) / (2 * h)
invariant = slope**2 / 2 + v[1:-1]**3 / 3
assert np.ptp(invariant) / np.mean(invariant) < 1e-3


def position(u):
    return quad(lambda s: 2 / np.sqrt(3 - 3 * s**2 + s**4),
                0, np.sqrt(1 - u))[0] / I


for u in (0.2, 0.5, 0.8):
    assert abs(np.interp(position(u), x, v) / C_numeric - u) < 2e-4
wall_slope = (4 * v[0] - v[1]) / (2 * h) / C_numeric
assert abs(wall_slope / I - 1) < 1e-3
mean_ratio = beta_function(2 / 3, 1 / 2) / (3 * I)
assert abs(h * np.sum(v) / 2 / C_numeric / mean_ratio - 1) < 1e-3
assert abs(h * np.sum(v**2) / (2 * wall_slope * C_numeric) - 1) < 1e-3

# One-step ionization: only the frequency is fixed
linear_values, linear_modes = np.linalg.eigh(-lap)
assert abs(linear_values[0] / (np.pi**2 / 4) - 1) < 1e-4

# Fixed beta: growing mode and departure on both sides of the steady state
growth = np.linalg.eigvalsh(lap + np.diag(2 * v))[-1]
rayleigh = v @ (lap @ v + 2 * v**2) / (v @ v)
assert growth >= rayleigh > 0
xs, hs, laps, vs = solve_slab(99)
middle = len(vs) // 2
evolved = []
for factor in (0.95, 1.05):
    run = solve_ivp(lambda t, y: laps @ y + y**2, (0, 0.3), factor * vs,
                    method="BDF", jac=lambda t, y: laps + np.diag(2 * y),
                    rtol=1e-7, atol=1e-9)
    assert run.success
    evolved.append(run.y[middle, -1] / vs[middle])
assert evolved[0] < 0.95 and evolved[1] > 1.05


def leading_rate(rhs):
    """Largest real part of the numerically differentiated dynamics."""
    jac = np.empty((len(vs), len(vs)))
    for j in range(len(vs)):
        change = np.zeros(len(vs))
        change[j] = 1e-4
        jac[:, j] = (rhs(vs + change) - rhs(vs - change)) / 2e-4
    return np.max(np.linalg.eigvals(jac).real)


def feedback_rate(kappa):
    return leading_rate(
        lambda y: laps @ y + (np.sum(y) / np.sum(vs))**(-kappa) * y**2)


assert feedback_rate(0.9) > 0 > feedback_rate(1.1)
assert abs(feedback_rate(1.0)) < 1e-4

# Model metal-vapour lamp: round inputs
a = 2.0                    # cm
buffer_torr = 3.0
vapour_torr = 0.007
gas_K = 320.0
Te = 0.9                   # eV
mobility_reduced = 2.0     # cm2/Vs at standard gas density
ion_mass_u = 200.0
E_ex, E_step = 5.0, 5.5    # eV
A_ex, A_step, A_direct = 1e-7, 3e-7, 2e-8  # cm3/s
weight_ratio = 9.0         # excited/ground statistical weight
loss_rate = 1e5            # escape of trapped radiation, 1/s

torr = sc.atm / 760
gas_eV = sc.k * gas_K / sc.e
N_buffer = buffer_torr * torr / (sc.k * gas_K) * 1e-6
N_vapour = vapour_torr * torr / (sc.k * gas_K) * 1e-6
N_standard = sc.atm / (sc.k * 273.15) * 1e-6
mobility = mobility_reduced * N_standard / N_buffer


def diffusion(T):
    return mobility * (T + gas_eV)


def k_ex(T):
    return A_ex * np.exp(-E_ex / T)


def k_step(T):
    return A_step * np.exp(-E_step / T)


def two_step(T):
    return k_ex(T) * k_step(T) * N_vapour / loss_rate


def centre_density(T):
    return C * diffusion(T) / (two_step(T) * a**2)


D, beta, n0 = diffusion(Te), two_step(Te), centre_density(Te)
excited = k_ex(Te) * N_vapour * n0 / loss_rate
k_direct = A_direct * np.exp(-(E_ex + E_step) / Te)
k_down = k_ex(Te) * np.exp(E_ex / Te) / weight_ratio
mass = ion_mass_u * sc.atomic_mass
bohm = np.sqrt(sc.e * Te / mass) * 100


def corrected_ratio(direct=False, collisions=False, wall=False):
    """Centre density of the extended balance divided by n0."""
    def mismatch(scale):
        def rhs(z, y):
            n = y[0] * n0
            loss = loss_rate
            if collisions:
                loss += (k_down + k_step(Te)) * n
            n_star = k_ex(Te) * N_vapour * n / loss
            frequency = k_step(Te) * n_star
            if direct:
                frequency += k_direct * N_vapour
            return [y[1], -a**2 / D * frequency * y[0]]
        end = solve_ivp(rhs, (0, 1), [scale, 0], rtol=1e-9, atol=1e-11).y[:, -1]
        return end[0] + (D / (a * bohm) * end[1] if wall else 0)
    return brentq(mismatch, 0.5, 1.8, xtol=1e-9)


assert abs(corrected_ratio() - 1) < 1e-6
ratio_direct = corrected_ratio(direct=True)
ratio_collisions = corrected_ratio(collisions=True)
ratio_wall = corrected_ratio(wall=True)
ratio_all = corrected_ratio(True, True, True)
assert ratio_direct < 1 < ratio_collisions and ratio_wall < 1
assert max(abs(r - 1) for r in (ratio_direct, ratio_collisions,
                                ratio_wall, ratio_all)) < 0.2

# Uniform excited density with unchanged total production
mode = np.abs(linear_modes[:, 0])
mode_mean = h * np.sum(mode) / 2 / mode[len(mode) // 2]
C_delocalized = linear_values[0] / mode_mean
assert abs(C_delocalized / (np.pi**3 / 8) - 1) < 1e-3


# Excitation takes a fixed total power; electron temperature follows
def temperature(total_ratio):
    return brentq(lambda T: k_ex(T) * total_ratio / k_ex(Te) - 1,
                  0.5, 1.5, xtol=1e-14)


def powered_rhs(y):
    T = temperature(np.sum(y) / np.sum(vs))
    return diffusion(T) / D * (laps @ y) + two_step(T) / beta * y**2


powered_rate = leading_rate(powered_rhs)
T_low, T_high = temperature(1.001), temperature(0.999)
kappa = -np.log((two_step(T_low) / diffusion(T_low))
                / (two_step(T_high) / diffusion(T_high))) / np.log(1.001 / 0.999)
assert kappa > 1 and powered_rate < 0

debye = np.sqrt(sc.epsilon_0 * Te / (sc.e * n0 * 1e6)) * 100
ion_collision = sc.e / (mass * mobility * 1e-4)
ion_speed = np.sqrt(8 * sc.k * gas_K / (np.pi * mass)) * 100
ion_path = ion_speed / ion_collision
assert max(debye, ion_path) < 0.01 * a


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Integral I", I, form=".6f")
show("Coefficient C, closed form", C, form=".6f")
show("Coefficient C, boundary problem", C_numeric, form=".6f")
show("Mean/centre density", mean_ratio, form=".4f")
show("x/a where density is half of centre", position(0.5), form=".4f")
show("One-step frequency times a^2/D", np.pi**2 / 4, form=".4f")
show("Growth rate times a^2/D, fixed beta", growth, form=".4f")
show("Centre/steady after start at 0.95, t=0.3 a^2/D", evolved[0])
show("Centre/steady after start at 1.05, t=0.3 a^2/D", evolved[1])
show("Leading rate times a^2/D, kappa=0.9", feedback_rate(0.9))
show("Leading rate times a^2/D, kappa=1.1", feedback_rate(1.1))
show("Half-width a", a, "cm")
show("Buffer pressure", buffer_torr, "Torr")
show("Vapour pressure", vapour_torr, "Torr")
show("Gas temperature", gas_K, "K")
show("Electron temperature", Te, "eV")
show("Gas temperature in energy units", gas_eV, "eV")
show("Reduced ion mobility", mobility_reduced, "cm2/Vs")
show("Ion mass", ion_mass_u, "u")
show("Excitation energy", E_ex, "eV")
show("Ionization energy from excited level", E_step, "eV")
show("Excitation prefactor", A_ex, "cm3/s")
show("Step-ionization prefactor", A_step, "cm3/s")
show("Direct-ionization prefactor", A_direct, "cm3/s")
show("Excited/ground statistical weight", weight_ratio)
show("Excited-atom loss rate", loss_rate, "1/s")
show("Buffer density", N_buffer, "cm^-3")
show("Vapour density", N_vapour, "cm^-3")
show("Ion mobility", mobility, "cm2/Vs")
show("Ambipolar diffusion coefficient", D, "cm2/s")
show("Excitation coefficient", k_ex(Te), "cm3/s")
show("Step-ionization coefficient", k_step(Te), "cm3/s")
show("Two-step coefficient beta", beta, "cm3/s")
show("Centre density n0", n0, "cm^-3")
show("Centre density n0, converted", n0 * 1e6, "m^-3")
show("Centre ionization frequency beta n0", beta * n0, "1/s")
show("Centre excited density", excited, "cm^-3")
show("Excited/vapour density", excited / N_vapour)
show("n0 at electron temperature 0.95 eV", centre_density(0.95), "cm^-3")
show("Growth time at fixed beta", 1000 * a**2 / (D * growth), "ms")
show("Feedback exponent kappa at fixed power", kappa)
show("Leading rate at fixed power, variation across slab only", powered_rate * D / a**2, "1/s")
show("Direct ionization frequency", k_direct * N_vapour, "1/s")
show("Electron de-excitation coefficient", k_down, "cm3/s")
show("Centre electron-collision loss of excited atoms",
     (k_down + k_step(Te)) * n0, "1/s")
show("Bohm speed", bohm, "cm/s")
show("n0 ratio with direct ionization", ratio_direct)
show("n0 ratio with electron-collision losses", ratio_collisions)
show("n0 ratio with finite wall density", ratio_wall)
show("n0 ratio with these three effects", ratio_all)
show("Coefficient for delocalized excitation", C_delocalized)
show("n0 ratio for delocalized excitation", C_delocalized / C)
show("Debye length at centre", debye, "cm")
show("Ion mean free path, mobility estimate", ion_path, "cm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Integral I: 1.402182
Coefficient C, closed form: 2.949172
Coefficient C, boundary problem: 2.949159
Mean/centre density: 0.6150
x/a where density is half of centre: 0.6375
One-step frequency times a^2/D: 2.4674
Growth rate times a^2/D, fixed beta: 2.4940
Centre/steady after start at 0.95, t=0.3 a^2/D: 0.8979
Centre/steady after start at 1.05, t=0.3 a^2/D: 1.115
Leading rate times a^2/D, kappa=0.9: 0.2518
Leading rate times a^2/D, kappa=1.1: -0.2525
Half-width a: 2 cm
Buffer pressure: 3 Torr
Vapour pressure: 0.007 Torr
Gas temperature: 320 K
Electron temperature: 0.9 eV
Gas temperature in energy units: 0.02758 eV
Reduced ion mobility: 2 cm2/Vs
Ion mass: 200 u
Excitation energy: 5 eV
Ionization energy from excited level: 5.5 eV
Excitation prefactor: 1e-07 cm3/s
Step-ionization prefactor: 3e-07 cm3/s
Direct-ionization prefactor: 2e-08 cm3/s
Excited/ground statistical weight: 9
Excited-atom loss rate: 1e+05 1/s
Buffer density: 9.053e+16 cm^-3
Vapour density: 2.112e+14 cm^-3
Ion mobility: 593.6 cm2/Vs
Ambipolar diffusion coefficient: 550.6 cm2/s
Excitation coefficient: 3.866e-10 cm3/s
Step-ionization coefficient: 6.654e-10 cm3/s
Two-step coefficient beta: 5.434e-10 cm3/s
Centre density n0: 7.47e+11 cm^-3
Centre density n0, converted: 7.47e+17 m^-3
Centre ionization frequency beta n0: 405.9 1/s
Centre excited density: 6.1e+11 cm^-3
Excited/vapour density: 0.002888
n0 at electron temperature 0.95 eV: 4.261e+11 cm^-3
Growth time at fixed beta: 2.913 ms
Feedback exponent kappa at fixed power: 1.925
Leading rate at fixed power, variation across slab only: -325.5 1/s
Direct ionization frequency: 36.23 1/s
Electron de-excitation coefficient: 1.111e-08 cm3/s
Centre electron-collision loss of excited atoms: 8797 1/s
Bohm speed: 6.589e+04 cm/s
n0 ratio with direct ionization: 0.8919
n0 ratio with electron-collision losses: 1.082
n0 ratio with finite wall density: 0.9917
n0 ratio with these three effects: 0.9474
Coefficient for delocalized excitation: 3.876
n0 ratio for delocalized excitation: 1.314
Debye length at centre: 0.000816 cm
Ion mean free path, mobility estimate: 0.002265 cm
ALL CHECKS PASSED
```
